# When does a film of touching doped nanocrystals become a metal?

**Student:** Take a film of Sn-doped In₂O₃ nanocrystals that touch at small facets. If each crystal is doped heavily enough to be a metal inside, the film must be a metal too. What is left to derive?

**Lecturer:** Whether an electron can leave its crystal. Being mobile inside a grain and being mobile through the film are two conditions, and each gives its own critical density. Let me list the premises first.

1. The temperature is zero. Each grain has volume $V$ and a uniform electron density $n$.
2. The conduction band has $g_v$ equivalent valleys, each isotropic and parabolic with mass $m$. Spin gives a further factor 2.
3. Neighbouring grains touch at a flat disc of radius $\rho$, and all contacts in the film are alike. An electron that reaches the disc passes through; the rest of the surface reflects it.
4. Electrons travel a distance larger than $\rho$ between collisions, and they fill the grain uniformly and in all directions.
5. An electron keeps its valley, both inside a grain and across a facet.

I use SI units, $e>0$ is the elementary charge, and $h=2\pi\hbar$.

**Student:** Premise 5 looks suspicious. I shall come back to it.

**Lecturer:** Please do. Start with the Fermi wave vector $k_F$. One valley holds $2\cdot\frac{4\pi}{3}k_F^3/(2\pi)^3=k_F^3/(3\pi^2)$ electrons per volume, so

$$n=\frac{g_v k_F^3}{3\pi^2},\qquad k_F=\left(\frac{3\pi^2 n}{g_v}\right)^{1/3}.$$

With $E=\hbar^2k^2/(2m)$, the density of states of one valley at the Fermi level, both spins included, is

$$D_1=\frac{d}{dE}\,\frac{k^3}{3\pi^2}=\frac{k_F^2}{\pi^2}\,\frac{m}{\hbar^2k_F}=\frac{m k_F}{\pi^2\hbar^2}.$$

## The conductance of one facet

**Student:** Now you apply a voltage. But you said that every electron reaching the disc passes through. Then the contact has no resistance.

**Lecturer:** It has one, because a finite disc is reached by a finite number of electrons per second. Let the grains on the two sides be reservoirs whose Fermi levels differ by a small energy $eU$. Below the lower Fermi level, the flows from left and right cancel. What remains is a layer of $D_1eU$ electrons per volume on one side.

**Student:** They move at $v_F=\hbar k_F/m$, so the current density is $e\,D_1eU\,v_F$.

**Lecturer:** That would hold if they all flew straight at the disc. Their directions cover the whole sphere. Half of them move away, and the others contribute the normal component $v_F\cos\theta$. The average over the sphere is

$$\frac{v_F}{4\pi}\int_0^{2\pi}d\varphi\int_0^{\pi/2}\cos\theta\,\sin\theta\,d\theta=\frac{v_F}{4\pi}\cdot2\pi\cdot\frac12=\frac{v_F}{4}.$$

Multiply by the disc area $\pi\rho^2$ and divide the current by $U$. For one valley,

$$G_1=e^2\,\pi\rho^2\,D_1\,\frac{v_F}{4}
=e^2\,\pi\rho^2\,\frac{mk_F}{\pi^2\hbar^2}\,\frac{\hbar k_F}{4m}
=\frac{e^2k_F^2\rho^2}{4\pi\hbar}.$$

This is the Sharvin conductance of the disc.

**Student:** The mass has dropped out. Is that an accident?

**Lecturer:** No. A heavier mass raises the density of states and lowers the velocity by the same factor. You can also count transverse modes. The wave vectors parallel to the disc fill a circle of area $\pi k_F^2$, so the number of modes per spin is

$$N=\pi\rho^2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2\rho^2}{4}.$$

By the Landauer formula each fully transmitted mode contributes $2e^2/h=e^2/(\pi\hbar)$ with both spins, and $N$ times this is $G_1$ again. The mass does not enter the mode count.

## Why compare with one conductance quantum?

**Student:** I can guess the next move: you set $G_1$ equal to $e^2/(\pi\hbar)$. Why that value? A poor contact still conducts.

**Lecturer:** Between two reservoirs it does. A grain in the film, however, is a finite box with discrete levels. Let $\delta$ be the mean spacing of the levels of one valley and one spin direction. Since $D_1$ counts both spins,

$$\frac1\delta=\frac{VD_1}{2}.$$

Now find the rate $w$ at which an electron leaves through one facet. The density of that one electron is $1/V$, and its mean outward normal velocity is $v_F/4$, by the average we just did. Hence

$$w=\frac{v_F\,\pi\rho^2}{4V}.$$

An electron that stays for the time $1/w$ resolves energies to about $hw$. Compare this with the spacing:

$$\frac{hw}{\delta}=2\pi\hbar\,\frac{v_F\pi\rho^2}{4V}\,\frac{VD_1}{2}
=\frac{\pi\hbar}{e^2}\left(e^2\pi\rho^2D_1\frac{v_F}{4}\right)
=\frac{G_1}{e^2/(\pi\hbar)}.$$

The volume of the grain has cancelled.

**Student:** So the conductance in quantum units tells me whether the electron leaves before it notices the discrete levels.

**Lecturer:** Yes, and this supplies the last premise.

6. Levels of neighbouring grains lie at unrelated energies. The film counts as an insulator when the levels are resolved, $hw<\delta$, and as a metal when they overlap, $hw>\delta$. The boundary is $hw=\delta$.

This is a criterion of the Thouless type. I adopt it; I have not derived it from a solution of the disordered network.

**Student:** Then I could equally well adopt $hw=2\delta$.

**Lecturer:** You could, and the price can be calculated. If the boundary is $hw=c\,\delta$, then $k_F^2\rho^2/4=c$, so $k_F\rho=2\sqrt c$, and the critical density scales as $k_F^3\propto c^{3/2}$. For $c=2$ it rises by a factor 2.83. The dependence on $\rho$ does not change. The prefactor belongs to the choice $c=1$.

**Student:** There is also the charging energy. Moving an electron onto a neutral grain of capacitance $C$ costs $E_c=e^2/(2C)$. You have ignored it.

**Lecturer:** Let us see at which conductance it becomes blurred. Take one valley and hold the neighbouring grain at a fixed potential. An extra charge $Q$ leaks through the facet according to $dQ/dt=-G_1Q/C$, so it decays at the rate $G_1/C$. The corresponding energy width is $\hbar G_1/C$. At the boundary $G_1=e^2/(\pi\hbar)$ this becomes

$$\frac{\hbar G_1}{C}=\frac{e^2}{\pi C}=\frac{2}{\pi}\,E_c.$$

The width is a fixed fraction of the charging energy, 0.64, whatever the capacitance. The conductance that blurs the level spacing therefore also blurs the charging energy, up to this factor.

## The critical density

**Student:** Fine. Then I can finish. From

$$\frac{e^2k_F^2\rho^2}{4\pi\hbar}=\frac{e^2}{\pi\hbar}$$

I get $k_F^2\rho^2=4$, so $k_F\rho=2$.

**Lecturer:** Insert this in the density.

**Student:**

$$n_c=\frac{g_v}{3\pi^2}\left(\frac2\rho\right)^3,
\qquad\text{so}\qquad
\boxed{\,n_c\,\rho^3=\frac{8}{3\pi^2}\,g_v\,}$$

The coefficient $8/(3\pi^2)$ is 0.270, or roughly 0.3. And because $G_1$ grows with $n$, the metal lies at $n>n_c$.

**Lecturer:** Correct. Notice what is absent: the size of the grain. The facet radius sets the scale.

**Student:** Now my objection. You counted electrons as if they were classical particles hitting a disc. At $k_F\rho=2$ there is one mode. Is a classical count allowed there?

**Lecturer:** Here it is an extrapolation, so test it on a contact whose modes can be solved. Replace the disc by a long cylindrical neck of radius $\rho$ with hard walls. Its lowest transverse wave is $J_0(\kappa r)$, with the Bessel function $J_0$, and it must vanish at $r=\rho$. So $\kappa\rho$ is the first zero of $J_0$, which is 2.40. The wave propagates along the neck when $k_F>\kappa$.

**Student:** So the first mode opens at $k_F\rho=$ 2.40 instead of 2.

**Lecturer:** And the coefficient of $g_v$ in $n_c\rho^3$ changes from 0.270 to 0.470. The power of $\rho$ survives, while the coefficient depends on the shape of the contact. Read the boxed result as the threshold of the Sharvin count.

## Do more valleys help or hurt?

**Student:** Back to premise 5. With $g_v$ valleys the facet has $g_v$ times as many channels, so its total conductance is $g_vG_1$. More valleys should make the film a better conductor. Your formula says that they raise the critical density.

**Lecturer:** Both statements follow from the premises. If electrons keep their valley, the film consists of $g_v$ separate conductors in parallel. Each has its own ladder of levels with spacing $\delta$, and each must satisfy $hw>\delta$ by itself. A parallel conductor does not help an electron that cannot enter it. At a given $n$ the electrons are shared among the valleys, so $k_F$ is smaller. That is where the factor $g_v$ comes from.

**Student:** And if the facets and the grain surfaces mix the valleys completely?

**Lecturer:** Then all valleys form one ladder, with spacing $\delta/g_v$ for each spin. The escape rate of an electron is still $w$, so the boundary is

$$hw=\frac{\delta}{g_v}\quad\Longleftrightarrow\quad g_vG_1=\frac{e^2}{\pi\hbar}.$$

This gives $k_F\rho=2/\sqrt{g_v}$ and

$$n_c^{\rm mix}\rho^3=\frac{g_v}{3\pi^2}\,\frac{8}{g_v^{3/2}}=\frac{8}{3\pi^2\sqrt{g_v}}.$$

**Student:** So with mixing my intuition was right, and without mixing yours was.

**Lecturer:** For $g_v=1$ the two results coincide. I shall use that case for the numerical example.

## Comparison with the Mott density

**Student:** You still owe me the other critical density, the one for the inside of a grain.

**Lecturer:** Use Mott's screening argument: donor electrons become free when the Thomas–Fermi screening length has shrunk to the donor Bohr radius

$$a_B=\frac{4\pi\varepsilon\hbar^2}{me^2},$$

where $\varepsilon$ is the absolute permittivity of the crystal. I take this criterion as a premise, with the bulk permittivity. All valleys screen, so the screening length $\lambda$ obeys

$$\frac1{\lambda^2}=\frac{e^2g_vD_1}{\varepsilon}
=\frac{e^2g_v\,mk_F}{\pi^2\hbar^2\varepsilon}
=\frac{4g_vk_F}{\pi a_B}.$$

The last step used $me^2/(\varepsilon\hbar^2)=4\pi/a_B$. Setting $\lambda=a_B$ gives

$$k_F=\frac{\pi}{4g_va_B},\qquad
n_M=\frac{g_v}{3\pi^2}\left(\frac{\pi}{4g_va_B}\right)^3.$$

For one valley, $n_Ma_B^3$ is 0.0164.

**Student:** Both densities have the form $g_vk_F^3/(3\pi^2)$, so their ratio is the cube of the ratio of the wave vectors:

$$\frac{n_c}{n_M}=\left(\frac{2/\rho}{\pi/(4g_va_B)}\right)^3=\left(\frac{8g_va_B}{\pi\rho}\right)^3.$$

**Lecturer:** So $n_c>n_M$ whenever $\rho<8g_va_B/\pi$, and for $\rho\ll a_B$ the ratio is large, growing as $\rho^{-3}$. Between $n_M$ and $n_c$ lies the answer to your first question: the grains are metallic inside, and the film is an insulator.

## A film of Sn-doped In₂O₃ nanocrystals

**Student:** Show me such a film in numbers.

**Lecturer:** I take a model film with assumed parameters: one valley, $g_v=1$; an effective mass of 0.3 electron masses; a relative permittivity of 9; spherical grains of diameter 10 nm, with the small loss of volume at the facets left out; and facets of radius $\rho=$ 1 nm. Sn donors supply the electrons, and the assumed density is $n=$ 10²⁰ cm⁻³.

**Student:** First the inside of a grain. The Bohr radius is 1.59 nm, so $n_M$ is 4.09 × 10¹⁸ cm⁻³. The density exceeds that by a factor 24.5. The grains are metallic inside.

**Lecturer:** Now the facet.

**Student:** The boxed result gives $n_c=$ 2.70 × 10²⁰ cm⁻³, which is 66.1 times the Mott density. The film has less than $n_c$. With $k_F=$ 1.44 nm⁻¹ I find $k_F\rho=$ 1.44, below 2, and a facet conductance of 0.515 in units of $e^2/(\pi\hbar)$.

**Lecturer:** Check it with the levels.

**Student:** The spacing $\delta$ is 6.67 meV, and $hw$ is 3.44 meV. The levels are resolved, and the ratio is again 0.515. The model film is an insulator made of metallic grains.

**Lecturer:** What would turn it into a metal?

**Student:** Either more Sn, until $n$ passes $n_c$. If each Sn atom gives one electron, which is a further assumption, that takes 141 Sn atoms per grain instead of 52.4. Or wider facets at the same doping: $\rho$ must exceed $2/k_F$, which is 1.39 nm.